# Why a Strained Film Can Outlive Its Equilibrium Critical Thickness: verification in Python

```python
# Claim under test: a strained film above its equilibrium critical thickness h_c
# can stay nearly coherent, because loop nucleation and glide are activated.
# f misfit, delta relieved strain, M biaxial modulus, b Burgers length,
# b_e its misfit-relieving part, K line-energy prefactor, alpha core parameter,
# N density of mobile threading arms, J their creation rate, h film thickness.
# SI units inside; the example is Si0.8Ge0.2-like on Si(001), rough parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

eV = const.e
kB = const.k / const.e
nm = 1e-9
mu, nu = 55e9, 0.25
a_lat = 0.543 * nm
f = 0.2 * 0.042
alpha = 4.0
Q_glide, B_glide = 2.2, 1e-2        # eV, m/(s Pa)
E_source, attempt = 2.5, 1e13       # eV, 1/s
site_density = 1e8                  # 1/m^2
arms_initial = 1e6                  # 1/m^2
growth_rate = 0.05 * nm             # m/s
delta_seen = 1e-4
h_film = 50 * nm

# Elastic modulus and slip geometry
M = 2 * mu * (1 + nu) / (1 - nu)
lame = 2 * mu * nu / (1 - 2 * nu)
e_zz = -2 * lame * f / (lame + 2 * mu)
stress_hooke = lame * (2 * f + e_zz) + 2 * mu * f
assert abs(stress_hooke / (M * f) - 1) < 1e-12
b = a_lat / np.sqrt(2)
b_e = b / 2
schmid = 1 / np.sqrt(6)
sin_incl = np.sqrt(2 / 3)
burgers = a_lat / 2 * np.array([1.0, 0.0, 1.0])
normal = np.array([1.0, 1.0, -1.0]) / np.sqrt(3)
line = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
across = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
assert abs(burgers @ normal) < 1e-20 and abs(line @ normal) < 1e-12
assert abs(burgers @ line / b - 0.5) < 1e-12
assert abs(burgers @ across / b_e - 1) < 1e-12
resolved = burgers / b @ np.diag([1.0, 1.0, 0.0]) @ normal
assert abs(resolved - schmid) < 1e-12
assert abs(np.linalg.norm(np.cross(normal, [0, 0, 1])) - sin_incl) < 1e-12


def K_line(beta):
    return mu * b**2 * (1 - nu * np.cos(beta)**2) / (4 * np.pi * (1 - nu))


K60 = K_line(np.pi / 3)
K_mean = mu * b**2 * (1 - nu / 2) / (4 * np.pi * (1 - nu))

# Image force: opposite image plus removal of the leftover surface traction.
# Unit depth; the same traction integral serves both edge components.
b_edge, b_screw = b * np.sin(np.pi / 3), b * np.cos(np.pi / 3)
D = mu * b_edge / (2 * np.pi * (1 - nu))
traction_part = quad(lambda s: (2 / np.pi) * 2 * D * (s*s - 1) * s*s
                     / (s*s + 1)**4, -np.inf, np.inf,
                     epsabs=1e-9 * D)[0]
force_image = b_edge * (D / 2 + traction_part)
force_image += mu * b_screw**2 / (4 * np.pi)
assert abs(force_image / K60 - 1) < 1e-6

# Loop logarithm from the double line integral of a circular shear loop
theta = np.arange(2000) * 2 * np.pi / 2000


def loop_energy_over_radius(core_ratio):
    gap = theta[:, None] - theta[None, :]
    kernel = 1 / np.sqrt(4 * np.sin(gap / 2)**2 + core_ratio**2)
    s, c = np.sin(theta), np.cos(theta)
    total = s @ kernel @ s + (c @ kernel @ c) / (1 - nu)
    return mu * b**2 / (8 * np.pi) * total * (2 * np.pi / 2000)**2


slope = (loop_energy_over_radius(0.01) - loop_energy_over_radius(0.02))
slope /= np.log(2)
assert abs(slope / (2 * np.pi * K_mean) - 1) < 5e-3


# Equilibrium
def line_energy(h, core=alpha):
    return K60 * np.log(core * h / b)


def strain_eq(h, core=alpha, modulus=M):
    return line_energy(h, core) / (modulus * b_e * h)


def critical(core=alpha, modulus=M, misfit=f):
    return brentq(lambda h: strain_eq(h, core, modulus) - misfit,
                  2 * b, 1e-6, xtol=1e-16)


def area_energy(delta, h):
    return M * h * (f - delta)**2 + 2 * delta / b_e * line_energy(h)


h_c = critical()
grid = np.linspace(0, f, 200001)
assert np.argmin(area_energy(grid, 0.98 * h_c)) == 0
assert np.argmin(area_energy(grid, 1.02 * h_c)) > 0
best = grid[np.argmin(area_energy(grid, h_film))]
delta_eq = f - strain_eq(h_film)
assert abs(best - delta_eq) < 1e-7


# Half-loop barrier
def saddle(tau, core=alpha):
    c = tau * b**2 / (core * np.e * K_mean)
    radius = -lambertw(-c, -1).real / c * b / (core * np.e)
    log_term = np.log(core * radius / b)
    return radius, np.pi / 2 * K_mean * radius * (log_term - 1)


tau = schmid * M * f


def half_loop(radius):
    return (np.pi * radius * K_mean * np.log(alpha * radius / b)
            - np.pi / 2 * radius**2 * tau * b)


R_star, E_star = saddle(tau)
top = minimize_scalar(lambda x: -half_loop(x * nm) / eV,
                      bounds=(1, 100), method="bounded",
                      options={"xatol": 1e-8})
assert abs(top.x * nm / R_star - 1) < 1e-5
assert abs(-top.fun * eV / E_star - 1) < 1e-8
assert R_star * sin_incl < h_film
tau_vanish = 2 * alpha * K_mean / (np.e * b**2)
assert abs(saddle(tau_vanish)[1]) < 1e-6 * eV
assert tau < tau_vanish

# Random counting of lines: half of the arms serve each direction
rng = np.random.default_rng(4)
n_arms, run = 40000, 0.05
starts = rng.random(n_arms)[rng.random(n_arms) < 0.5]
cuts = np.arange(50) / 50
crossed = np.mean([np.sum((cut - starts) % 1 < run) for cut in cuts])
assert abs(crossed / (n_arms * run / 2) - 1) < 0.03


# Kinetics
def glide_coefficient(T, shift=0.0):
    return (0.5 * b_e * B_glide * schmid * M
            * np.exp(-(Q_glide + shift) / (kB * T)))


def arm_rate(T, shift=0.0):
    return (2 * site_density * attempt
            * np.exp(-(E_source + shift) / (kB * T)))


def anneal_formula(t, T, arms):
    swept = arms * t + arm_rate(T) * t**2 / 2
    return delta_eq * (1 - np.exp(-glide_coefficient(T) * swept))


def anneal_rhs(t, y, T, arms):
    step = 1e-5
    slope_U = (area_energy(y[0] + step, h_film)
               - area_energy(y[0] - step, h_film)) / (2 * step)
    force = -slope_U * b_e / 2
    excess = force / (b * h_film / sin_incl)
    speed = B_glide * excess * np.exp(-Q_glide / (kB * T))
    return [(arms + arm_rate(T) * t) / 2 * b_e * speed]


T_test = 923.15
run_anneal = solve_ivp(anneal_rhs, (0, 500), [0.0],
                       args=(T_test, arms_initial),
                       rtol=1e-8, atol=1e-13, max_step=5)
expected = anneal_formula(500, T_test, arms_initial)
assert run_anneal.success
assert abs(run_anneal.y[0, -1] / expected - 1) < 1e-5


def grow(T, h_end, arms=arms_initial, sources=True, shift=0.0,
         find_threshold=False):
    g = glide_coefficient(T, shift)
    J = arm_rate(T, shift) if sources else 0.0

    def rhs(t, y):
        h = h_c + growth_rate * t
        return [g * (arms + J * t) * (f - strain_eq(h) - y[0])]

    def seen(t, y):
        return y[0] - delta_seen
    seen.terminal = True
    sol = solve_ivp(rhs, (0, (h_end - h_c) / growth_rate), [0.0],
                    method="LSODA", rtol=1e-8, atol=1e-13, max_step=10,
                    events=seen if find_threshold else None)
    assert sol.success
    if find_threshold:
        assert len(sol.t_events[0]) == 1
        return h_c + growth_rate * sol.t_events[0][0]
    return sol.y[0, -1]


T_growth = [823.15, 923.15, 1023.15]
h_seen = [grow(T, 3000 * nm, find_threshold=True) for T in T_growth]
assert h_seen[0] > h_seen[1] > h_seen[2] > h_c
h_shift = [grow(T_growth[0], 3000 * nm, shift=s, find_threshold=True)
           for s in (-0.1, 0.1)]
delta_50 = grow(T_growth[0], h_film)
assert delta_50 < 0.01 * delta_eq

# Early relaxation integral, neglecting the small strain already relieved
t_seen = (h_seen[0] - h_c) / growth_rate
early = quad(lambda t: glide_coefficient(T_growth[0])
             * (arms_initial + arm_rate(T_growth[0]) * t)
             * (f - strain_eq(h_c + growth_rate * t)), 0, t_seen)[0]
assert abs(early / delta_seen - 1) < 0.03

# Controls: retain one obstacle at a time, then remove both
many_arms = 1e14
cold_many = grow(573.15, h_film, arms=many_arms, sources=False)
hot_few = grow(1023.15, h_film, sources=False)
h_free = grow(1023.15, h_film, arms=many_arms, sources=False,
              find_threshold=True)
h_eq_seen = brentq(lambda h: f - strain_eq(h) - delta_seen,
                   h_c, 2 * h_c, xtol=1e-16)
assert cold_many < delta_seen and hot_few < delta_seen
assert abs(h_free / h_eq_seen - 1) < 0.01

# Later life of the 50 nm film, counted from a coherent start
arms_end = (arms_initial + arm_rate(T_growth[0])
            * (h_film - h_c) / growth_rate)


def time_to_seen(T):
    need = -np.log(1 - delta_seen / delta_eq) / glide_coefficient(T)
    J = arm_rate(T)
    return 2 * need / (arms_end + np.sqrt(arms_end**2 + 2 * J * need))


t_hot, t_use = time_to_seen(1173.15), time_to_seen(400.0)
assert t_hot < 3600 and t_use > 100 * const.Julian_year

# Sizes of neglected effects
C11, C12 = 166e9, 64e9
M_cubic = C11 + C12 - 2 * C12**2 / C11
thermal = 0.7e-6 * (T_growth[0] - 300)
step_bound = 1.5 * 2 * R_star * b
log_rate = (np.log10(1e15 * attempt * const.Julian_year)
            - E_star / eV / (kB * 1173.15) / np.log(10))
R_big, E_big = saddle(schmid * M * 0.042)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("shear modulus", mu / 1e9, "GPa")
show("Poisson ratio", nu)
show("misfit f", f)
show("Burgers length b", b / nm, "nm")
show("relieving component b_e", b_e / nm, "nm")
show("core parameter alpha", alpha)
show("biaxial modulus M", M / 1e9, "GPa")
show("coherent stress", M * f / 1e9, "GPa")
show("resolved shear stress", tau / 1e9, "GPa")
show("line prefactor K60", K60 / eV * nm, "eV/nm")
show("loop prefactor K_mean", K_mean / eV * nm, "eV/nm")
show("critical thickness h_c", h_c / nm, "nm")
show("example thickness", h_film / nm, "nm")
show("equilibrium relief at 50 nm", delta_eq)
show("saddle radius", R_star / nm, "nm")
show("saddle depth", R_star * sin_incl / nm, "nm")
show("half-loop barrier", E_star / eV, "eV")
show("barrier-vanishing stress / mu", tau_vanish / mu)
show("actual shear stress / mu", tau / mu)
show("log10 perfect-surface events/cm2/yr, 900 C", log_rate)
show("barrier at misfit 0.042", E_big / eV, "eV")
show("saddle radius at misfit 0.042", R_big / nm, "nm")
show("glide barrier", Q_glide, "eV")
show("glide prefactor B", B_glide, "m/(s Pa)")
show("source barrier", E_source, "eV")
show("source attempt rate", attempt, "1/s")
show("source density", site_density / 1e4, "1/cm2")
show("initial arm density", arms_initial / 1e4, "1/cm2")
show("growth rate", growth_rate / nm, "nm/s")
show("detection limit in strain", delta_seen)
show("relief at 50 nm, grown at 550 C", delta_50, digits=3)
for T, h in zip(T_growth, h_seen):
    show(f"apparent h_c at {T - 273.15:.0f} C", h / nm, "nm")
show("same at 550 C, barriers -0.1 eV", h_shift[0] / nm, "nm", 3)
show("same at 550 C, barriers +0.1 eV", h_shift[1] / nm, "nm", 3)
show("control arm density, many", many_arms / 1e4, "1/cm2")
show("relief at 50 nm: 300 C, many arms", cold_many, digits=3)
show("relief at 50 nm: 750 C, few, no sources", hot_few, digits=3)
show("apparent h_c: 750 C, many arms", h_free / nm, "nm")
show("equilibrium detection thickness", h_eq_seen / nm, "nm")
show("arm density after 550 C growth", arms_end / 1e4, "1/cm2", 3)
show("time to detection at 900 C", t_hot, "s", 3)
show("time to detection at 400 K", t_use / const.Julian_year, "yr", 2)
show("h_c with alpha = 2", critical(core=2) / nm, "nm")
show("h_c with alpha = 8", critical(core=8) / nm, "nm")
show("half-loop barrier, alpha = 2", saddle(tau, 2)[1] / eV, "eV")
show("cubic biaxial modulus", M_cubic / 1e9, "GPa")
show("h_c with cubic modulus", critical(modulus=M_cubic) / nm, "nm")
show("thermal mismatch strain / f", thermal / f, digits=2)
show("surface-step energy bound", step_bound / eV, "eV", 3)
show("line spacing at detection", b_e / delta_seen / nm, "nm")
print("done: every assertion held")
```

Output:

```
shear modulus: 55 GPa
Poisson ratio: 0.25
misfit f: 0.0084
Burgers length b: 0.384 nm
relieving component b_e: 0.192 nm
core parameter alpha: 4
biaxial modulus M: 183.3 GPa
coherent stress: 1.54 GPa
resolved shear stress: 0.6287 GPa
line prefactor K60: 5.034 eV/nm
loop prefactor K_mean: 4.698 eV/nm
critical thickness h_c: 13.49 nm
example thickness: 50 nm
equilibrium relief at 50 nm: 0.005533
saddle radius: 19.73 nm
saddle depth: 16.11 nm
half-loop barrier: 629.7 eV
barrier-vanishing stress / mu: 0.2732
actual shear stress / mu: 0.01143
log10 perfect-surface events/cm2/yr, 900 C: -2670
barrier at misfit 0.042: 46.72 eV
saddle radius at misfit 0.042: 2.706 nm
glide barrier: 2.2 eV
glide prefactor B: 0.01 m/(s Pa)
source barrier: 2.5 eV
source attempt rate: 1e+13 1/s
source density: 1e+04 1/cm2
initial arm density: 100 1/cm2
growth rate: 0.05 nm/s
detection limit in strain: 0.0001
relief at 50 nm, grown at 550 C: 2.96e-06
apparent h_c at 550 C: 187 nm
apparent h_c at 650 C: 22.34 nm
apparent h_c at 750 C: 14.7 nm
same at 550 C, barriers -0.1 eV: 62.8 nm
same at 550 C, barriers +0.1 eV: 680 nm
control arm density, many: 1e+10 1/cm2
relief at 50 nm: 300 C, many arms: 9e-07
relief at 50 nm: 750 C, few, no sources: 2.9e-06
apparent h_c: 750 C, many arms: 13.7 nm
equilibrium detection thickness: 13.7 nm
arm density after 550 C growth: 7.22e+04 1/cm2
time to detection at 900 C: 0.18 s
time to detection at 400 K: 5.4e+10 yr
h_c with alpha = 2: 11.06 nm
h_c with alpha = 8: 15.82 nm
half-loop barrier, alpha = 2: 441.1 eV
cubic biaxial modulus: 180.7 GPa
h_c with cubic modulus: 13.74 nm
thermal mismatch strain / f: 0.044
surface-step energy bound: 142 eV
line spacing at detection: 1920 nm
done: every assertion held
```
